# Desorption rate constant from a work-function run that stopped too early

## Problem

I have a model gate-oxide film covered with one kind of polar adsorbate. At time $t=0$ the gas supply is cut off, and the molecules desorb at constant temperature. A Kelvin probe above the film reads

$$y(t)=\Phi_{\rm s}(t)-\Phi_{\rm tip}(t),$$

the work function of the surface minus that of the probe tip, expressed as an energy. The run ended before the signal reached its final level, so I have no measured end value.

The fifteen made-up readings are spaced by $h=$ 10 s. I number them $y_0$ to $y_{14}$, with $y_j=y(jh)$, and write them in three blocks of five. Each row starts at the time in its second column, and each step to the right adds $5h=$ 50 s.

| $i$ | $ih$ (s) | $y_i$ (meV) | $y_{i+5}$ (meV) | $y_{i+10}$ (meV) |
|---|---|---|---|---|
| 0 | 0 | 200.0 | 485.7 | 649.3 |
| 1 | 10 | 270.8 | 525.9 | 672.7 |
| 2 | 20 | 334.0 | 562.0 | 693.8 |
| 3 | 30 | 390.4 | 594.3 | 712.9 |
| 4 | 40 | 440.7 | 623.2 | 730.2 |

The premises of the model are:

- Desorption is an elementary first-order step with rate constant $k>0$, and nothing readsorbs.
- The adsorbate lowers $\Phi_{\rm s}$ in proportion to its surface density $N$.
- The tip work function may drift linearly in time, at an unknown rate.
- The readings are rounded to the nearest 0.1 meV and carry no other error.

I want to

1. derive a way to get $k$ without the end value, and try it on the data with the drift ignored;
2. remove the drift, and find $k$ with a bound for the rounding error;
3. recover the drift rate, the end value, the half-life and the fraction of adsorbate left at the last reading;
4. see what happens to $k$ if I use the last reading as the end value, and what a shorter lag does to the rounding error.

## Solution

### The signal

The rate law is $dN/dt=-kN$, so $N=N_0e^{-kt}$. I write the surface work function as $\Phi_{\rm s}=\Phi_{\rm bare}-cN$ with $c>0$, and the tip work function as $\Phi_{\rm tip}=\Phi_{\rm tip}(0)-bt$. Subtracting gives

$$y(t)=y_\infty+A\,e^{-kt}+bt,\qquad y_\infty=\Phi_{\rm bare}-\Phi_{\rm tip}(0),\qquad A=-cN_0<0 .$$

Here $y_\infty$ is the end value with the drift taken out. The units are meV for $y_\infty$ and $A$, $\mathrm{s^{-1}}$ for $k$, and $\mathrm{meV\,s^{-1}}$ for $b$.

### 1. One difference, with the drift ignored

I set $b=0$ for now and compare each reading with the one taken a fixed lag $D>0$ later:

$$z(t)=y(t)-y(t+D)=A e^{-kt}-A e^{-k(t+D)}=A\left(1-e^{-kD}\right)e^{-kt}.$$

The end value has cancelled. Since $A$ is negative, so is $z$, and I need its absolute value before taking a logarithm. The factor $1-e^{-kD}$ is positive because $kD>0$. Hence

$$\ln|z(t)|=-kt+\ln\!\left[|A|\left(1-e^{-kD}\right)\right].$$

This is Guggenheim's relation. Inside each logarithm the energies are divided by 1 meV. That choice of unit shifts the intercept and leaves the slope alone.

I choose $D=5h=$ 50 s. The fifteen readings then give ten differences $z_i=y_i-y_{i+5}$:

| $i$ | $z_i$ (meV) | $z_{i+5}$ (meV) |
|---|---|---|
| 0 | -285.7 | -163.6 |
| 1 | -255.1 | -146.8 |
| 2 | -228.0 | -131.8 |
| 3 | -203.9 | -118.6 |
| 4 | -182.5 | -107.0 |

For the slope I use unweighted least squares on five equally spaced logarithms $g_0,\dots,g_4$. Measured from the middle point, the times are $-2h,-h,0,h,2h$. Their sum is zero and the sum of their squares is $10h^2$, so the fitted slope is

$$s=\frac{2(g_4-g_0)+(g_3-g_1)}{10\,h}.$$

With $g_i=\ln(|z_i|/\mathrm{meV})$, the quantity $-s$ should be $k$. I fit the two columns separately:

- first column: $-s=$ 0.0112 $\mathrm{s^{-1}}$;
- second column: $-s=$ 0.0106 $\mathrm{s^{-1}}$.

A single exponential without drift must give the same slope in both columns. Before I blame the drift, I check the rounding. Each reading is off by at most $\delta=$ 0.05 meV, half of the last recorded digit. Each $z_i$ is therefore off by at most $2\delta$, and its logarithm by at most

$$\varepsilon_i=-\ln\!\left(1-\frac{2\delta}{|z_i|}\right).$$

This covers an error of either sign, because $(1+x)(1-x)\le 1$ gives $\ln(1+x)\le-\ln(1-x)$ for $0\le x<1$. The slope formula then passes on at most

$$\frac{2(\varepsilon_0+\varepsilon_4)+\varepsilon_1+\varepsilon_3}{10\,h}.$$

Added over the two columns, this is 7.3 × 10⁻⁵ $\mathrm{s^{-1}}$. The slopes differ by 5.8 × 10⁻⁴ $\mathrm{s^{-1}}$, which is larger. Rounding cannot explain the disagreement, so under my premises $b$ is not zero.

### 2. A second difference, with the drift included

With the drift restored, the first difference picks up $bt-b(t+D)=-bD$:

$$z(t)=A\left(1-e^{-kD}\right)e^{-kt}-bD .$$

The extra term is a constant. It spoils the straight line in $\ln|z|$, but it has the same value at $t$ and at $t+D$. I therefore subtract once more with the same lag:

$$w(t)=z(t)-z(t+D)=y(t)-2y(t+D)+y(t+2D)=A\left(1-e^{-kD}\right)^2e^{-kt}.$$

Both $y_\infty$ and $b$ are gone, and

$$\ln|w(t)|=-kt+\ln\!\left[|A|\left(1-e^{-kD}\right)^2\right].$$

The slope is again $-k$. In the intercept, the bracket $1-e^{-kD}$ now appears squared.

In the first row, for instance, $w_0=y_0-2y_5+y_{10}$ is 200.0 meV $-\,2\times$ 485.7 meV $+$ 649.3 meV $=$ -122.1 meV. All five rows give

| $i$ | $ih$ (s) | $w_i$ (meV) | $\ln(\lvert w_i\rvert/\mathrm{meV})$ |
|---|---|---|---|
| 0 | 0 | -122.1 | 4.8048 |
| 1 | 10 | -108.3 | 4.6849 |
| 2 | 20 | -96.2 | 4.5664 |
| 3 | 30 | -85.3 | 4.4462 |
| 4 | 40 | -75.5 | 4.3241 |

I put the last column into the slope formula and reverse the sign:

$$k=-\frac{2(g_4-g_0)+(g_3-g_1)}{10\,h},$$

which is **0.0120 $\mathrm{s^{-1}}$**. The logarithms are pure numbers and $h$ is in seconds, so the unit comes out as it should.

For the rounding bound I note that $w_i$ contains one reading twice and two readings once. Its error is at most $4\delta=$ 0.2 meV. The argument of part 1, with $4\delta/|w_i|$ in place of $2\delta/|z_i|$, bounds the error of $k$ by 1.3 × 10⁻⁴ $\mathrm{s^{-1}}$. Both slopes from part 1 lie below $k$ by more than this bound.

I can also account for those two low slopes. Differentiating the first difference with drift gives its local apparent rate constant:

$$k_{\rm app}(t)=-\frac{1}{z}\frac{dz}{dt}=\frac{k}{1-\rho\,e^{kt}},\qquad \rho=\frac{bD}{A\left(1-e^{-kD}\right)} .$$

For $b>0$ and $A<0$ the ratio $\rho$ is negative. The denominator then exceeds 1 and grows with time, so $k_{\rm app}$ starts below $k$ and keeps falling. The two columns show this order. I return to the numbers once I have $b$.

### 3. Drift, end value and remaining adsorbate

With $k$ known, I set $q=e^{-kD}=$ 0.549. To isolate the drift I combine the first differences so that the exponential drops out. Its part of $z(t+D)$ is $q$ times its part of $z(t)$, whereas the constant $-bD$ is the same in both. Thus

$$q\,z(t)-z(t+D)=bD(1-q),\qquad b=\frac{q\,z(t)-z(t+D)}{D(1-q)} .$$

I average over the five rows, which means using the column means of $z$. They are -231.04 meV and -133.56 meV, and the result is $b=$ 0.300 $\mathrm{meV\,s^{-1}}$.

The amplitude follows from the fitted intercept. The least-squares line passes through the mean logarithm $\bar g$ at the mean time $2h$, so its value at $t=0$ is $\bar g+2kh$. Since $w$ and $A$ have the same sign,

$$A=-\frac{e^{\bar g+2kh}}{(1-q)^2}\ \mathrm{meV},$$

which gives $A=$ −600 meV.

For the end value I average the signal equation over all fifteen readings. The mean time is $7h$. With $p=e^{-kh}$, the mean of the exponential is a geometric sum:

$$y_\infty=\bar y-\frac{A}{15}\,\frac{1-p^{15}}{1-p}-7bh .$$

I find $y_\infty=$ 800 meV.

Now I can go back to $k_{\rm app}$. The fitted values give $\rho=$ −0.0554. At the centre of the first column, $t=2h$, the formula gives 0.0112 $\mathrm{s^{-1}}$. At the centre of the second column, $t=7h$, it gives 0.0106 $\mathrm{s^{-1}}$. Each agrees with the corresponding slope of part 1 to better than one percent, so the recovered drift accounts for the disagreement found there.

As a check on the whole set of parameters, I rebuild every reading from $y_\infty+Ae^{-kt}+bt$. The largest deviation from the table is 0.043 meV, which is less than one unit of the last recorded digit.

The half-life is

$$t_{1/2}=\frac{\ln 2}{k},$$

or 57.8 s. The rounding bound on $k$ puts it between 57.1 s and 58.4 s.

The last reading was taken at $14h=$ 140 s. The fraction of adsorbate left at that time is $N/N_0=e^{-14kh}=$ 0.186. The exponential part of the signal still had $|A|e^{-14kh}=$ 112 meV to go.

### 4. Two shortcuts and what they cost

**The last reading as the end value.** Suppose I had plotted $\ln|y(t)-y(t_{\rm e})|$ with $t_{\rm e}=14h$. Without drift the difference is

$$u(t)=A\left(e^{-kt}-e^{-kt_{\rm e}}\right),$$

and its local apparent rate constant is

$$-\frac{1}{u}\frac{du}{dt}=\frac{k}{1-e^{-k(t_{\rm e}-t)}} .$$

The denominator lies between 0 and 1 for $t<t_{\rm e}$, so this shortcut overestimates $k$ at every such time.

My data also contain drift, which adds $b(t-t_{\rm e})$ to $u$. The local rate constant becomes

$$-\frac{1}{u}\frac{du}{dt}=\frac{kAe^{-kt}-b}{A\left(e^{-kt}-e^{-kt_{\rm e}}\right)+b(t-t_{\rm e})} .$$

At $t=2h$ this is 0.0151 $\mathrm{s^{-1}}$. A fit to the first five readings, with $y_{14}$ subtracted from each, gives 0.0151 $\mathrm{s^{-1}}$. That is 26 percent above the value from the second difference.

**A lag of one interval.** The second difference scales as $(1-e^{-kD})^2$, which shrinks when $D$ does, while the rounding bound $4\delta$ stays the same. With $D=h$ the first second difference is $y_0-2y_1+y_2=$ -7.6 meV. The bound $4\delta$ is then 2.6 percent of the signal, compared with 0.16 percent for $D=5h$. For the first point, the longer lag is the better choice.

## Result

For first-order desorption with a signal linear in coverage and a linear drift, the second difference gives

$$\ln|y(t)-2y(t+D)+y(t+2D)|=-kt+\text{constant}.$$

From the unfinished run I obtain $k=$ 0.0120 $\mathrm{s^{-1}}$ with a rounding bound of 1.3 × 10⁻⁴ $\mathrm{s^{-1}}$, a half-life of 57.8 s and a drift of 0.300 $\mathrm{meV\,s^{-1}}$. No measured end value entered the calculation.